# The Bloch-Redfield-Wangsness equation, questioned and tested on a randomly kicked spin: test program

```python
"""Bloch-Redfield-Wangsness (BRW) equation tested on a randomly kicked spin.

Result under test (hbar = 1), for H(t) = H0 + sum_a b_a(t) V_a:
  d(rho)/dt = -i[H0 + Hs, rho]
              - 1/2 sum_{a,w} J_a(w) [V_a(w)^+, [V_a(w), rho]]
  Hs = sum_{a, w>0} Q_a(w) [V_a(w), V_a(w)^+]
V_a(w): part of V_a with [H0, V_a(w)] = w V_a(w)
J, Q:   full cosine and one-sided sine transforms of <b_a(t) b_a(0)>
tau:    correlation time = mean time between kicks; each kick redraws b
The reference is the exact averaged equation for the kicked field: one
density matrix per field value, with the kicks moving weight between them.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm

rng = np.random.default_rng(7)


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    raising = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return ((raising + raising.T) / 2, (raising - raising.T) / 2j,
            np.diag(m), raising)


def comm(a):
    """Matrix of rho -> [a, rho] acting on row-wise flattened rho."""
    one = np.eye(len(a))
    return np.kron(a, one) - np.kron(one, a.T)


def spectral_j(w, variance, tau):
    return 2 * variance * tau / (1 + (w * tau) ** 2)


def spectral_q(w, variance, tau):
    return variance * w * tau ** 2 / (1 + (w * tau) ** 2)


def frequency_parts(levels, v):
    gaps = np.round(levels[:, None] - levels[None, :], 12)
    return [(w, np.where(gaps == w, v, 0)) for w in np.unique(gaps)]


def brw(levels, couplings, tau):
    """Double-commutator relaxation matrix and shift Hamiltonian."""
    n = len(levels)
    relax = np.zeros((n * n, n * n), complex)
    shift = np.zeros((n, n), complex)
    for v, variance in couplings:
        for w, part in frequency_parts(levels, v):
            dag = part.conj().T
            relax -= 0.5 * spectral_j(w, variance, tau) * (
                comm(dag) @ comm(part))
            if w > 0:
                shift += spectral_q(w, variance, tau) * (
                    part @ dag - dag @ part)
    return relax, shift


def time_domain_redfield(levels, couplings, tau):
    """Second-order memory integral by quadrature, no secular step."""
    x, weight = np.polynomial.legendre.leggauss(300)
    times, weight = 20 * tau * (x + 1), 20 * tau * weight
    n = len(levels)
    total = np.zeros((n * n, n * n), complex)
    for v, variance in couplings:
        outer = comm(v)
        for s, ws in zip(times, weight):
            phase = np.exp(-1j * levels * s)
            earlier = phase[:, None] * v * phase.conj()[None, :]
            total -= ws * variance * np.exp(-s / tau) * (
                outer @ comm(earlier))
    return total


def kicked_generator(levels, field_terms, tau):
    """Exact generator for all field values together."""
    n, d2 = len(field_terms), len(levels) ** 2
    gen = np.kron(np.ones((n, n)) / n - np.eye(n), np.eye(d2)) / tau
    gen = gen.astype(complex)
    for k, term in enumerate(field_terms):
        block = slice(k * d2, (k + 1) * d2)
        gen[block, block] += -1j * comm(np.diag(levels) + term)
    return gen


def kicked_average(gen, start, time):
    d2 = start.size
    n = len(gen) // d2
    vec = np.tile(start.ravel() / n, n)
    return (expm(gen * time) @ vec).reshape(n, d2).sum(0).reshape(start.shape)


def overlap(op, rho):
    return (np.trace(op @ rho) / np.trace(op @ op)).real


ix, iy, iz, iplus = spin_matrices(0.5)
half_levels = np.array([0.5, -0.5])
corners = np.array(list(itertools.product([1, -1], repeat=3)), float)


def isotropic_generator(w0, b, tau):
    terms = [b * (c[0] * ix + c[1] * iy + c[2] * iz) for c in corners]
    return kicked_generator(w0 * half_levels, terms, tau)


def exact_rates(w0, b, tau):
    """1/T1, 1/T2 and frequency shift from the slow eigenvalues."""
    ev = np.linalg.eigvals(isotropic_generator(w0, b, tau))
    ev = ev[np.argsort(-ev.real)][:4]
    precessing = ev[np.argmax(ev.imag)]
    steady = ev[np.abs(ev.imag) < 0.5 * w0]
    return np.array([-steady.real.min(), -precessing.real,
                     precessing.imag - w0])


def brw_rates(w0, b, tau):
    j0, j1 = spectral_j(0, b * b, tau), spectral_j(w0, b * b, tau)
    return np.array([j1, (j0 + j1) / 2, spectral_q(w0, b * b, tau)])


# --- General formula against the averaged time-domain integral ---
levels = np.array([0.0, 1.0, 3.0, 7.0])
v = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
v = (v + v.conj().T) / 2
direct = time_domain_redfield(levels, [(v, 0.4)], 0.3)
gap_vec = np.subtract.outer(levels, levels).ravel()
mean = np.zeros_like(direct)
for t in 2 * np.pi * np.arange(64) / 64:
    turn = np.exp(1j * gap_vec * t)
    mean += turn[:, None] * direct * turn.conj()[None, :] / 64
relax, shift = brw(levels, [(v, 0.4)], 0.3)
general_error = np.abs(mean - relax + 1j * comm(shift)).max()
assert general_error < 1e-9
assert np.abs(mean).max() > 1e-2
print(f"General formula, largest deviation: {general_error:.1e}")

# --- T1, T2 and shift formulas for spin 3/2 and unequal noises ---
sx, sy, sz, sp = spin_matrices(1.5)
w_test, tau_test, var = 1.3, 0.7, (0.3, 0.5, 0.2)
relax, shift = brw(w_test * np.diag(sz), list(zip((sx, sy, sz), var)),
                   tau_test)
jx, jy = [spectral_j(w_test, a, tau_test) for a in var[:2]]
qx, qy = [spectral_q(w_test, a, tau_test) for a in var[:2]]
r1 = (jx + jy) / 2
r2 = spectral_j(0, var[2], tau_test) / 2 + (jx + jy) / 4
assert np.allclose(relax @ sz.ravel(), -r1 * sz.ravel(), atol=1e-12)
assert np.allclose(relax @ sp.ravel(), -r2 * sp.ravel(), atol=1e-12)
assert np.allclose(shift, (qx + qy) / 2 * sz, atol=1e-12)

# --- Correlation function of the kicked field ---
jump = np.ones((8, 8)) / 8 - np.eye(8)
for s in (0.3, 1.0, 2.5):
    corr = corners.T @ expm(jump * s) @ corners / 8
    assert np.allclose(corr, np.exp(-s) * np.eye(3), atol=1e-12)

# --- Worked example; internal energy unit 1e-6 eV ---
unit = 1e-6
w0, tau, b = 2.0, 0.5, 0.02
hbar = constants.hbar / constants.e
derived, exact = brw_rates(w0, b, tau), exact_rates(w0, b, tau)
assert np.all(np.abs(exact / derived - 1) < 3 * (b * tau) ** 2)
print(f"Larmor energy w0: {w0 * unit:.3e} eV")
print(f"Kick rate 1/tau: {unit / tau:.3e} eV")
print(f"Field amplitude b: {b * unit:.3e} eV")
print(f"w0*tau: {w0 * tau:.3f}, b*tau: {b * tau:.3f}")
print(f"J(0): {spectral_j(0, b * b, tau) * unit:.4e} eV")
print(f"J(w0): {spectral_j(w0, b * b, tau) * unit:.4e} eV")
for name, d, e in zip(("1/T1", "1/T2", "shift"), derived, exact):
    print(f"{name}: BRW {d * unit:.6e} eV, exact {e * unit:.6e} eV")
print(f"T1 from BRW: {hbar / (derived[0] * unit):.4e} s")
print(f"T2 from BRW: {hbar / (derived[1] * unit):.4e} s")

# --- Dependence on the correlation time at fixed b ---
for product in (0.1, 1.0, 10.0):
    tc = product / w0
    d, e = brw_rates(w0, b, tc)[:2], exact_rates(w0, b, tc)[:2]
    assert np.all(np.abs(e / d - 1) < 3 * (b * tc) ** 2)
    print(f"w0*tau={product:4.1f}: 1/T1 BRW {d[0] * unit:.4e} eV, "
          f"exact {e[0] * unit:.4e} eV")
    print(f"w0*tau={product:4.1f}: 1/T2 BRW {d[1] * unit:.4e} eV, "
          f"exact {e[1] * unit:.4e} eV")

# --- Second-order approximation: size and scaling of its error ---
errors = [exact_rates(1, x, 1) / brw_rates(1, x, 1) - 1
          for x in (0.02, 0.04)]
growth = errors[1] / errors[0]
assert np.all(np.abs(growth - 4) < 0.1)
print("Error growth when b*tau doubles (1/T1, 1/T2, shift): "
      + ", ".join(f"{g:.3f}" for g in growth))
for x in (0.01, 0.1, 0.3):
    ratio = exact_rates(1, x, 1) / brw_rates(1, x, 1)
    print(f"b*tau={x:.2f}, w0*tau=1: exact/BRW 1/T1 {ratio[0]:.5f}, "
          f"1/T2 {ratio[1]:.5f}")

# --- Strong slow noise along z: the BRW equation fails ---
strong, t = 2.0, 1.5
gen = kicked_generator(0 * half_levels, [strong * iz, -strong * iz], 1.0)
coherence = overlap(ix, kicked_average(gen, ix, t))
brw_coherence = np.exp(-spectral_j(0, strong ** 2, 1.0) / 2 * t)
assert coherence < -0.2 and brw_coherence > 0
print(f"z noise, b*tau={strong:.1f}, t/tau={t:.1f}: coherence exact "
      f"{coherence:.4f}, BRW {brw_coherence:.4f}")

# --- Short-correlation-time approximation: early loss of Mz ---
t, x = 0.1, 0.01
loss = 1 - overlap(iz, kicked_average(isotropic_generator(1, x, 1), iz, t))
memory_loss = 2 * x * x * quad(
    lambda s: (t - s) * np.exp(-s) * np.cos(s), 0, t)[0]
brw_loss = 1 - np.exp(-brw_rates(1, x, 1)[0] * t)
assert abs(loss / memory_loss - 1) < 1e-3
assert loss < 0.2 * brw_loss
print(f"Early Mz loss at t/tau={t:.1f}, b*tau={x:.2f}, w0*tau=1: "
      f"exact {loss:.4e}, BRW {brw_loss:.4e}")

# --- Simulated kicks against the exact averaged equation ---
count, t_end, x = 40000, 10.0, 0.3
mz = np.tile([0.0, 0.0, 1.0], (count, 1))
mx = np.tile([1.0, 0.0, 0.0], (count, 1))
remaining = np.full(count, t_end)
while remaining.max() > 0:
    wait = np.minimum(rng.exponential(1.0, count), remaining)
    field = x * corners[rng.integers(0, 8, count)] + [0, 0, 1.0]
    size = np.linalg.norm(field, axis=1)
    axis = field / size[:, None]
    c, s = np.cos(size * wait)[:, None], np.sin(size * wait)[:, None]
    mz, mx = [m * c + np.cross(axis, m) * s
              + axis * np.sum(axis * m, axis=1)[:, None] * (1 - c)
              for m in (mz, mx)]
    remaining = remaining - wait
gen = isotropic_generator(1, x, 1)
print(f"Simulation: {count} spins, t/tau={t_end:.0f}, b*tau={x:.1f}, "
      "w0*tau=1")
r1, r2, dw = brw_rates(1, x, 1)
brw_values = (np.exp(-r1 * t_end),
              np.exp(-r2 * t_end) * np.cos((1 + dw) * t_end))
for name, sample, op, simple in (("Mz", mz[:, 2], iz, brw_values[0]),
                                 ("Mx", mx[:, 0], ix, brw_values[1])):
    target = overlap(op, kicked_average(gen, op, t_end))
    stderr = sample.std() / np.sqrt(count)
    assert abs(sample.mean() - target) < 5 * stderr
    print(f"{name}: simulated {sample.mean():.4f} +- {stderr:.4f}, "
          f"exact {target:.4f}, BRW {simple:.4f}")

# --- Secular approximation: noise along x only ---
x = 0.03
t = 1 / x ** 2
print(f"x noise only: b*tau={x:.2f}, t/tau={t:.1f}, start along x")
for label, w in (("fast", 1.0), ("slow", 0.4 * x * x)):
    lev = w * half_levels
    couplings = [(ix, x * x)]
    gen = kicked_generator(lev, [x * ix, -x * ix], 1.0)
    relax, shift = brw(lev, couplings, 1.0)
    free = -1j * comm(np.diag(lev))
    full = free + time_domain_redfield(lev, couplings, 1.0)
    secular = free - 1j * comm(shift) + relax
    states = [kicked_average(gen, ix, t)]
    states += [(expm(g * t) @ ix.ravel()).reshape(2, 2)
               for g in (full, secular)]
    vectors = np.array([[overlap(ix, r), overlap(iy, r)] for r in states])
    full_error = np.linalg.norm(vectors[1] - vectors[0])
    secular_error = np.linalg.norm(vectors[2] - vectors[0])
    assert full_error < 0.01
    if label == "fast":
        assert secular_error < 0.01
    else:
        assert secular_error > 0.2
    print(f"{label} precession, w0*tau={w:.2e}: (Mx, My)")
    for name, vec in zip(("exact", "non-secular", "secular"), vectors):
        print(f"  {name}: {vec[0]:.4f}, {vec[1]:.4f}")

# --- Thermal lattice: spin 1, high-temperature replacement ---
# The state's deviation from complete disorder is proportional to beta.
tx, ty, tz, _ = spin_matrices(1)
lev = np.diag(tz).astype(float)
couplings = [(tx, 0.01), (ty, 0.01), (tz, 0.01)]
relax, _ = brw(lev, couplings, 1.0)
deviation = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
deviation = (deviation + deviation.conj().T) / 2
deviation -= np.trace(deviation) / 3 * np.eye(3)


def thermal_error(beta):
    gen, one = np.zeros((9, 9), complex), np.eye(3)
    for v, variance in couplings:
        for w, part in frequency_parts(lev, v):
            rate = spectral_j(w, variance, 1.0) * np.exp(-beta * w / 2)
            square = part.conj().T @ part
            gen += rate * (np.kron(part, part.conj())
                           - 0.5 * np.kron(square, one)
                           - 0.5 * np.kron(one, square.T))
    equilibrium = np.diag(np.exp(-beta * lev))
    equilibrium = equilibrium / np.trace(equilibrium)
    assert np.abs(gen @ equilibrium.ravel()).max() < 1e-14
    rho = one / 3 + beta * deviation
    return np.linalg.norm(gen @ rho.ravel()
                          - relax @ (rho - equilibrium).ravel())


thermal_growth = thermal_error(0.002) / thermal_error(0.001)
assert abs(thermal_growth - 4) < 0.1
print(f"Thermal replacement, error growth when beta*w0 and deviation double: "
      f"{thermal_growth:.3f}")

print("no test failed")
```

It prints:

```
General formula, largest deviation: 9.5e-14
Larmor energy w0: 2.000e-06 eV
Kick rate 1/tau: 2.000e-06 eV
Field amplitude b: 2.000e-08 eV
w0*tau: 1.000, b*tau: 0.010
J(0): 4.0000e-10 eV
J(w0): 2.0000e-10 eV
1/T1: BRW 2.000000e-10 eV, exact 2.000100e-10 eV
1/T2: BRW 3.000000e-10 eV, exact 3.000190e-10 eV
shift: BRW 1.000000e-10 eV, exact 1.000130e-10 eV
T1 from BRW: 3.2911e-06 s
T2 from BRW: 2.1940e-06 s
w0*tau= 0.1: 1/T1 BRW 3.9604e-11 eV, exact 3.9604e-11 eV
w0*tau= 0.1: 1/T2 BRW 3.9802e-11 eV, exact 3.9802e-11 eV
w0*tau= 1.0: 1/T1 BRW 2.0000e-10 eV, exact 2.0001e-10 eV
w0*tau= 1.0: 1/T2 BRW 3.0000e-10 eV, exact 3.0002e-10 eV
w0*tau=10.0: 1/T1 BRW 3.9604e-11 eV, exact 3.9608e-11 eV
w0*tau=10.0: 1/T2 BRW 2.0198e-09 eV, exact 2.0400e-09 eV
Error growth when b*tau doubles (1/T1, 1/T2, shift): 3.998, 4.007, 4.008
b*tau=0.01, w0*tau=1: exact/BRW 1/T1 1.00005, 1/T2 1.00006
b*tau=0.10, w0*tau=1: exact/BRW 1/T1 1.00497, 1/T2 1.00643
b*tau=0.30, w0*tau=1: exact/BRW 1/T1 1.04218, 1/T2 1.06689
z noise, b*tau=2.0, t/tau=1.5: coherence exact -0.4306, BRW 0.0025
Early Mz loss at t/tau=0.1, b*tau=0.01, w0*tau=1: exact 9.6670e-07, BRW 1.0000e-05
Simulation: 40000 spins, t/tau=10, b*tau=0.3, w0*tau=1
Mz: simulated 0.3921 +- 0.0023, exact 0.3923, BRW 0.4066
Mx: simulated -0.1330 +- 0.0029, exact -0.1347, BRW -0.1345
x noise only: b*tau=0.03, t/tau=1111.1, start along x
fast precession, w0*tau=1.00e+00: (Mx, My)
  exact: 0.5627, -0.5381
  non-secular: 0.5629, -0.5382
  secular: 0.5631, -0.5380
slow precession, w0*tau=3.60e-04: (Mx, My)
  exact: 0.9418, 0.2464
  non-secular: 0.9418, 0.2465
  secular: 0.5586, 0.2363
Thermal replacement, error growth when beta*w0 and deviation double: 4.000
no test failed
```
